# Why conformal films round outer edges but keep inner corners sharp: verification in Python

```python
"""
Result under test: ideal conformal growth of thickness t turns a sharp convex
edge into an arc of radius t, but leaves a concave right-angled corner sharp,
because the film surface is the set of points at distance t from the solid.
Symbols: g = growth per cycle, t = film thickness, phi = function that is
negative in the solid and positive outside, gap = distance from a point outside
to the original solid. Geometry is a cross-section; lengths are in nm.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import map_coordinates
from scipy.optimize import brentq
from scipy.spatial import cKDTree

g = 0.1
cycles = 200
t = g * cycles
width, depth, shoulder = 100.0, 100.0, 60.0
root2 = np.sqrt(2.0)


# ---- Local growth law integrated on a grid, no distance formula used ----
def grow(phi, h, thickness, isotropic=True):
    """Upwind integration of phi_t + speed = 0 (monotone, first order)."""
    dt = 0.5 * h
    for _ in range(int(round(thickness / dt))):
        p = np.pad(phi, 1, mode="edge")
        gx = np.maximum(phi - p[:-2, 1:-1], phi - p[2:, 1:-1])
        gy = np.maximum(phi - p[1:-1, :-2], phi - p[1:-1, 2:])
        gx = np.maximum(gx, 0.0) / h
        gy = np.maximum(gy, 0.0) / h
        phi = phi - dt * (np.hypot(gx, gy) if isotropic else gx + gy)
    return phi


def reach(phi, h, degrees):
    """Distance from the old corner to the new surface along a ray."""
    s = np.linspace(5.0, 40.0, 3501)
    a = np.radians(degrees)
    where = [(s * np.cos(a) + 30.0) / h, (s * np.sin(a) + 30.0) / h]
    values = map_coordinates(phi, where, order=1)
    assert values[0] < 0 < values[-1]
    return s[np.argmax(values > 0)]


def corner_grid(h):
    axis = -30.0 + h * np.arange(int(round(75.0 / h)) + 1)
    return np.meshgrid(axis, axis, indexing="ij")


arc_errors = []
for h in (0.5, 0.25):
    X, Y = corner_grid(h)
    convex = grow(np.maximum(X, Y), h, t)
    radii = np.array([reach(convex, h, a) for a in range(5, 90, 10)])
    arc_errors.append(np.max(np.abs(radii - t)))
convex_diagonal = reach(convex, h, 45)
# First-order smearing is about h*log(t/h); a sharp corner would miss by 8 nm.
assert arc_errors[1] < 1.2
assert arc_errors[1] < 0.85 * arc_errors[0]

concave = grow(np.minimum(X, Y), h, t)
concave_diagonal = reach(concave, h, 45)
assert abs(concave_diagonal - root2 * t) < 2 * h
assert abs(reach(concave, h, 35) - t / np.sin(np.radians(35))) < 2 * h

# Faceting law: speed depends on direction, and the convex edge stays sharp.
# Grid diffusion smears this corner by about sqrt(h*t), roughly 2 nm.
faceted = grow(np.maximum(X, Y), h, t, isotropic=False)
faceted_diagonal = reach(faceted, h, 45)
assert abs(faceted_diagonal - root2 * t) < 2.5


# ---- Whole trench: distances to the original solid ----
def distance_to_line(points, vertices):
    best = np.full(len(points), np.inf)
    for a, b in zip(vertices[:-1], vertices[1:]):
        u = b - a
        f = np.clip((points - a) @ u / (u @ u), 0.0, 1.0)
        d = points - a - f[:, None] * u
        best = np.minimum(best, np.hypot(d[:, 0], d[:, 1]))
    return best


outline = np.array([[-100.0, 0.0], [0.0, 0.0], [0.0, -depth],
                    [width, -depth], [width, 0.0], [width + 100.0, 0.0]])


def piece(x0, y0, x1, y1, n=4000):
    return np.column_stack([np.linspace(x0, x1, n), np.linspace(y0, y1, n)])


def arc(xc, yc, r, start, stop, n=4000):
    a = np.radians(np.linspace(start, stop, n))
    return np.column_stack([xc + r * np.cos(a), yc + r * np.sin(a)])


front = np.vstack([
    piece(-100, t, 0, t), arc(0, 0, t, 90, 0),
    piece(t, 0, t, t - depth), piece(t, t - depth, width - t, t - depth),
    piece(width - t, t - depth, width - t, 0),
    arc(width, 0, t, 180, 90), piece(width, t, width + 100, t)])
assert np.max(np.abs(distance_to_line(front, outline) - t)) < 1e-9

cell = 0.5
xs = np.arange(-shoulder + cell / 2, width + shoulder, cell)
ys = np.arange(-depth + cell / 2, 40.0, cell)
GX, GY = np.meshgrid(xs, ys, indexing="ij")
outside = (GY > 0) | ((GX > 0) & (GX < width))
void = np.column_stack([GX[outside], GY[outside]])
gap = distance_to_line(void, outline)


def counted_area(thickness):
    return np.count_nonzero(gap < thickness) * cell**2


profile = 2 * shoulder + 2 * depth + width
film_area = profile * t + np.pi * t**2 / 2 - 2 * t**2
front_length = profile + np.pi * t - 4 * t
area_count = counted_area(t)
length_count = (counted_area(t + 2) - counted_area(t - 2)) / 4
assert abs(area_count / film_area - 1) < 0.003
assert abs(length_count / front_length - 1) < 0.01

# Two-stage growth equals one offset by the total thickness.
first_stage = cKDTree(void[gap <= t / 2])
probe = (gap > 15) & (gap < 30) & (void[:, 0] > -30) & (void[:, 0] < 130)
second, _ = first_stage.query(void[probe])
mismatch = second + t / 2 - gap[probe]
assert mismatch.min() > -1e-9
assert mismatch.max() < 0.6  # set by the 0.5 nm cells of the first stage

# Isotropic etch-back by t: what film is left, and is any solid lost?
front_tree = cKDTree(front)
film = void[gap < t]
left = film[front_tree.query(film)[0] > t + 1e-3]
residue_count = len(left) * cell**2 / 2
residue = (1 - np.pi / 4) * t**2
assert abs(residue_count / residue - 1) < 0.05
assert np.all(left[:, 1] < -depth + t)
sx, sy = np.meshgrid(np.arange(-14.75, 0, 0.5), np.arange(-14.75, 0, 0.5))
edge_solid = np.column_stack([sx.ravel(), sy.ravel()])
assert front_tree.query(edge_solid)[0].min() > t - 0.01

# ---- Corners that start with a finite radius ----
edge_r, foot_r = 2.0, 5.0
foot = cKDTree(np.vstack([piece(foot_r, 0, 60, 0), piece(0, foot_r, 0, 60),
                          arc(foot_r, foot_r, foot_r, 180, 270)]))
edge = cKDTree(np.vstack([piece(-edge_r, 0, -60, 0),
                          piece(0, -edge_r, 0, -60),
                          arc(-edge_r, -edge_r, edge_r, 0, 90)]))


def corner_radius(tree, thickness, low):
    """Radius inferred from where the new surface cuts the diagonal."""
    s = brentq(lambda q: tree.query([q, q])[0] - thickness, low, 40.0)
    return abs(s - thickness) / (1 - 1 / root2)


foot_after_3 = corner_radius(foot, 3.0, 1.5)
foot_after_t = corner_radius(foot, t, 1.5)
edge_after_t = corner_radius(edge, t, 0.0)
assert abs(foot_after_3 - (foot_r - 3.0)) < 0.01
assert foot_after_t < 0.01
assert abs(edge_after_t - (edge_r + t)) < 0.01

# ---- Neglected effects, sized for AlN with rough typical inputs ----
# Fixed volume per existing area on a curved edge instead of fixed thickness.
r = edge_r
for _ in range(cycles):
    r = np.sqrt(r**2 + 2 * r * g)
lag = edge_r + t - r
lag_estimate = g / 2 * np.log(r / edge_r)
assert abs(lag / lag_estimate - 1) < 0.1

orientation_spread = 0.05
orientation_error = orientation_spread * t

temperature = 600.0
torr = const.torr
metal_pressure, total_pressure = 0.1, 1.0
pulse, sticking = 0.5, 0.01
mass = 72.1 * const.atomic_mass  # trimethylaluminium
kT = const.k * temperature
flux = metal_pressure * torr / np.sqrt(2 * np.pi * mass * kT)
a_cell, c_cell = 0.311e-9, 0.498e-9  # wurtzite AlN, two Al atoms per cell
al_density = 2 / (np.sqrt(3) / 2 * a_cell**2 * c_cell)
al_per_cycle = al_density * g * 1e-9
# Sight line from the new bottom corner past a worst-case sharp upper edge.
opening_ratio = (width - 2 * t) / depth
direct = 0.5 * (1 - np.cos(np.arctan(opening_ratio)))
rng = np.random.default_rng(1)
n = 400000
sin_a = np.sqrt(rng.random(n))
azimuth = 2 * np.pi * rng.random(n)
along_normal = np.sqrt(1 - sin_a**2)
upward = sin_a * np.cos(azimuth)
seen = np.mean((upward > 0) & (along_normal < opening_ratio * upward))
assert abs(seen - direct) < 0.002
unfilled = np.exp(-sticking * direct * flux * pulse / al_per_cycle)
molecule = 0.6e-9
free_path = kT / (root2 * np.pi * molecule**2 * total_pressure * torr)
assert unfilled < 0.01 and free_path > 100 * width * 1e-9

# ---- Output ----
print(f"Growth per cycle (rough, AlN): {g:.2f} nm; cycles: {cycles}")
print(f"Film thickness t: {t:.1f} nm")
print(f"Trench width, depth, shoulder: {width:.0f}, {depth:.0f}, "
      f"{shoulder:.0f} nm")
print(f"Thickness that would close the trench: {width/2:.0f} nm")
print(f"Convex edge, distance to sharp alternative: {root2*t:.2f} nm")
print(f"Convex edge, diagonal reach from growth law: "
      f"{convex_diagonal:.2f} nm")
print(f"Largest arc error, 0.5 nm grid: {arc_errors[0]:.2f} nm")
print(f"Largest arc error, 0.25 nm grid: {arc_errors[1]:.2f} nm")
print(f"Concave corner, diagonal thickness sqrt(2)t: {root2*t:.2f} nm")
print(f"Concave corner, diagonal reach from growth law: "
      f"{concave_diagonal:.2f} nm")
print(f"Convex edge under faceting law, grid-smeared reach: "
      f"{faceted_diagonal:.2f} nm")
print(f"Arc length at each convex edge: {np.pi*t/2:.2f} nm")
print(f"Original profile length L: {profile:.0f} nm")
print(f"Film area, formula: {film_area:.1f} nm^2")
print(f"Film area, counted cells: {area_count:.1f} nm^2")
print(f"Front length, formula: {front_length:.1f} nm")
print(f"Front length, from counted areas: {length_count:.1f} nm")
print(f"Two-stage growth, largest mismatch: {mismatch.max():.2f} nm")
print(f"Etch-back residue per concave corner, formula: {residue:.1f} nm^2")
print(f"Etch-back residue per concave corner, counted: "
      f"{residue_count:.1f} nm^2")
print(f"Initial edge radius: {edge_r:.1f} nm; after t: "
      f"{edge_after_t:.2f} nm")
print(f"Initial foot radius: {foot_r:.1f} nm; after 3 nm of film: "
      f"{foot_after_3:.2f} nm")
print(f"Foot radius after t: {foot_after_t:.2f} nm")
print(f"Edge lag from fixed amount per area: {lag:.3f} nm")
print(f"Edge lag, logarithmic estimate: {lag_estimate:.3f} nm")
print(f"Assumed orientation spread: {100*orientation_spread:.0f} %; "
      f"thickness error: {orientation_error:.1f} nm")
print(f"Temperature: {temperature:.0f} K; metal precursor pressure: "
      f"{metal_pressure:.1f} Torr")
print(f"Total pressure: {total_pressure:.1f} Torr; pulse: {pulse:.1f} s")
print(f"Reaction probability (rough): {sticking:.2f}")
print(f"Molecule diameter (rough): {molecule*1e9:.1f} nm")
print(f"Precursor flux: {flux*1e-4:.2e} per cm^2 per s")
print(f"Al atoms added per cycle: {al_per_cycle*1e-4:.2e} per cm^2")
print(f"Direct flux fraction at bottom corner wall: {direct:.4f}")
print(f"Direct flux fraction, random sampling: {seen:.4f}")
print(f"Unfilled site fraction there, upper bound: {unfilled:.1e}")
print(f"Mean free path: {free_path*1e6:.0f} um")
print("finished without a failed check")
```

Running it gives:

```
Growth per cycle (rough, AlN): 0.10 nm; cycles: 200
Film thickness t: 20.0 nm
Trench width, depth, shoulder: 100, 100, 60 nm
Thickness that would close the trench: 50 nm
Convex edge, distance to sharp alternative: 28.28 nm
Convex edge, diagonal reach from growth law: 19.56 nm
Largest arc error, 0.5 nm grid: 0.78 nm
Largest arc error, 0.25 nm grid: 0.44 nm
Concave corner, diagonal thickness sqrt(2)t: 28.28 nm
Concave corner, diagonal reach from growth law: 28.44 nm
Convex edge under faceting law, grid-smeared reach: 26.51 nm
Arc length at each convex edge: 31.42 nm
Original profile length L: 420 nm
Film area, formula: 8228.3 nm^2
Film area, counted cells: 8228.0 nm^2
Front length, formula: 402.8 nm
Front length, from counted areas: 403.5 nm
Two-stage growth, largest mismatch: 0.25 nm
Etch-back residue per concave corner, formula: 85.8 nm^2
Etch-back residue per concave corner, counted: 86.0 nm^2
Initial edge radius: 2.0 nm; after t: 22.00 nm
Initial foot radius: 5.0 nm; after 3 nm of film: 2.00 nm
Foot radius after t: 0.00 nm
Edge lag from fixed amount per area: 0.120 nm
Edge lag, logarithmic estimate: 0.120 nm
Assumed orientation spread: 5 %; thickness error: 1.0 nm
Temperature: 600 K; metal precursor pressure: 0.1 Torr
Total pressure: 1.0 Torr; pulse: 0.5 s
Reaction probability (rough): 0.01
Molecule diameter (rough): 0.6 nm
Precursor flux: 1.69e+19 per cm^2 per s
Al atoms added per cycle: 4.79e+14 per cm^2
Direct flux fraction at bottom corner wall: 0.0713
Direct flux fraction, random sampling: 0.0713
Unfilled site fraction there, upper bound: 3.5e-06
Mean free path: 39 um
finished without a failed check
```
